# The trace test for a single Jones process in Mueller polarimetry: a numerical check

```python
# Result under test: for one Jones process J the Mueller matrix M obeys
#     Tr(M^T M) = 4 M00^2,
# and for an intensity sum M = w1 M1 + w2 M2 of two Jones processes
#     4 M00^2 - Tr(M^T M) = 2 w1 w2 [N1 N2 - |Tr(J1^dagger J2)|^2] >= 0,
# N_k = Tr(J_k^dagger J_k), zero only if J2 is proportional to J1.
# Q = Tr(M^T M)/(4 M00^2). H is the 4x4 Hermitian matrix built from M whose
# eigenvalues are non-negative for a physically realisable sample.
# Example: rutile TiO2 film, two in-plane domain variants at 90 degrees.
# M is built from simulated analyser intensities, field phase exp(+i n w d/c).
import numpy as np
import sympy as sp
from scipy import constants as const

rng = np.random.default_rng(7)
pauli = np.array([[[1, 0], [0, 1]], [[1, 0], [0, -1]],
                  [[0, 1], [1, 0]], [[0, -1j], [1j, 0]]], dtype=complex)
root_half = np.sqrt(0.5)
# horizontal, vertical, +45, -45, and the two circular states
states = np.array([[1, 0], [0, 1], [root_half, root_half],
                   [root_half, -root_half], [root_half, 1j * root_half],
                   [root_half, -1j * root_half]], dtype=complex)
input_states = states[[0, 1, 2, 4]]
input_stokes = np.array([[1, 1, 1, 1], [1, -1, 0, 0],
                         [0, 0, 1, 0], [0, 0, 0, 1]], dtype=float)


def measured_mueller(jones_list, weights):
    """Mueller matrix from intensities behind six analysers, summed."""
    jones = np.asarray(jones_list, dtype=complex)
    fields = np.einsum('kab,sb->ksa', jones, input_states)
    amplitudes = np.einsum('pa,ksa->ksp', states.conj(), fields)
    inten = np.einsum('k,ksp->ps', np.asarray(weights, dtype=float),
                      np.abs(amplitudes)**2)
    output_stokes = np.array([inten[0] + inten[1], inten[0] - inten[1],
                              inten[2] - inten[3], inten[4] - inten[5]])
    return output_stokes @ np.linalg.inv(input_stokes)


def quality(m):
    return np.sum(m**2) / (4 * m[0, 0]**2)


def deficit(m):
    return 4 * m[0, 0]**2 - np.sum(m**2)


def hermitian_from_mueller(m):
    return 0.5 * sum(m[i, j] * np.kron(pauli[i], pauli[j].T)
                     for i in range(4) for j in range(4))


def random_jones():
    return rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))


# --- symbolic proof of the single-process identity for a general J
x = sp.symbols('x0:8', real=True)
J_sym = sp.Matrix(2, 2, [x[2 * k] + sp.I * x[2 * k + 1] for k in range(4)])
pauli_sym = [sp.eye(2), sp.Matrix([[1, 0], [0, -1]]),
             sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]])]
J_dag = J_sym.conjugate().T
M_sym = [[sp.expand((a * J_sym * b * J_dag).trace() / 2)
          for b in pauli_sym] for a in pauli_sym]
identity = sum(sp.expand(e**2) for row in M_sym for e in row)
assert sp.expand(identity - 4 * M_sym[0][0]**2) == 0

# --- random processes: intensities against the derived formulas
worst_single = 0.0
worst_mixture = 0.0
for trial in range(200):
    A, B, C = random_jones(), random_jones(), random_jones()
    MA, MB = measured_mueller([A], [1]), measured_mueller([B], [1])
    trace_form = 0.5 * np.einsum('iab,bc,jcd,ad->ij', pauli, A, pauli,
                                 A.conj())
    assert np.allclose(MA, trace_form, atol=1e-10)
    worst_single = max(worst_single, abs(quality(MA) - 1))
    overlap = abs(np.trace(A.conj().T @ B))**2
    assert np.isclose(np.sum(MA * MB), overlap, rtol=1e-9, atol=1e-9)
    w = rng.uniform(0.1, 0.9)
    mix = measured_mueller([A, B], [w, 1 - w])
    norms = np.sum(abs(A)**2) * np.sum(abs(B)**2)
    formula = 2 * w * (1 - w) * (norms - overlap)
    worst_mixture = max(worst_mixture,
                        abs(deficit(mix) - formula) / (4 * mix[0, 0]**2))
    assert deficit(mix) > 0
    # proportional processes do not break the equality
    same = measured_mueller([A, (0.3 - 1.2j) * A], [w, 1 - w])
    assert abs(quality(same) - 1) < 1e-10
    # coherent addition is again one process
    coherent = measured_mueller([w * A + (1 - w) * B], [1])
    assert abs(quality(coherent) - 1) < 1e-10
    # three-process mixture: H and its eigenvalues
    w3 = np.array([0.5, 0.3, 0.2])
    mix3 = measured_mueller([A, B, C], w3)
    H = hermitian_from_mueller(mix3)
    H_direct = sum(wk * np.outer(K.reshape(4), K.reshape(4).conj())
                   for wk, K in zip(w3, (A, B, C)))
    assert np.allclose(H, H_direct, atol=1e-9)
    lam = np.linalg.eigvalsh(H)
    assert lam[0] > -1e-9
    pair_sum = sum(lam[a] * lam[b] for a in range(4) for b in range(a))
    assert np.isclose(deficit(mix3), 2 * pair_sum, rtol=1e-8, atol=1e-8)
    # converse: recover J from a pure Mueller matrix
    lam, vec = np.linalg.eigh(hermitian_from_mueller(MA))
    recovered = np.sqrt(lam[3]) * vec[:, 3].reshape(2, 2)
    assert np.allclose(measured_mueller([recovered], [1]), MA, atol=1e-8)
assert worst_single < 1e-10 and worst_mixture < 1e-10

# --- equality without realisability
unphysical = np.diag([1.0, 1.0, 1.0, -1.0])
unphysical_eigs = np.linalg.eigvalsh(hermitian_from_mueller(unphysical))
assert abs(quality(unphysical) - 1) < 1e-12
assert unphysical_eigs[0] < -0.5

# --- worked example: inputs (rough typical values for rutile)
n_o, n_e = 2.6, 2.9
photon_eV, thickness_nm = 2.0, 400.0
w1, w2 = 0.7, 0.3
hartree_eV = const.physical_constants['Hartree energy in eV'][0]
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
c_au = 1 / const.fine_structure
wavelength_nm = const.h * const.c / (photon_eV * const.e) * 1e9


def phase(index, energy_eV, d_nm):
    return index * (energy_eV / hartree_eV) * (d_nm / bohr_nm) / c_au


def two_domains(amp_e, amp_o):
    """Optic axis along x, and the same film turned by 90 degrees."""
    first = np.diag([amp_e, amp_o])
    turn = np.array([[0.0, -1.0], [1.0, 0.0]])
    return [first, turn @ first @ turn.T]


def single_pass(d_nm):
    return two_domains(np.exp(1j * phase(n_e, photon_eV, d_nm)),
                       np.exp(1j * phase(n_o, photon_eV, d_nm)))


delta = phase(n_e - n_o, photon_eV, thickness_nm)
assert np.isclose(delta, 2 * np.pi * (n_e - n_o) * thickness_nm
                  / wavelength_nm, rtol=1e-7)
domains = single_pass(thickness_nm)
M1 = measured_mueller([domains[0]], [1])
M2 = measured_mueller([domains[1]], [1])
M_mix = measured_mueller(domains, [w1, w2])
cd, sd = np.cos(delta), np.sin(delta)
assert np.allclose(M1, [[1, 0, 0, 0], [0, 1, 0, 0],
                        [0, 0, cd, sd], [0, 0, -sd, cd]], atol=1e-10)
Q_mix = quality(M_mix)
assert np.isclose(Q_mix, 1 - 2 * w1 * w2 * sd**2, atol=1e-10)
eigs = np.linalg.eigvalsh(hermitian_from_mueller(M_mix))
split = np.sqrt(2 * Q_mix - 1)
assert np.allclose(eigs, [0, 0, 1 - split, 1 + split], atol=1e-9)

half_wave_nm = wavelength_nm / (2 * (n_e - n_o))
Q_half = quality(measured_mueller(single_pass(half_wave_nm), [w1, w2]))
assert abs(Q_half - 1) < 1e-9
half_pair = single_pass(half_wave_nm)
assert np.allclose(half_pair[1], -half_pair[0], atol=1e-6)
scan = np.linspace(0, half_wave_nm, 401)
Q_scan = [quality(measured_mueller(single_pass(d), [w1, w2])) for d in scan]
quarter_nm = scan[int(np.argmin(Q_scan))]
assert abs(quarter_nm - half_wave_nm / 2) <= scan[1] * 1.01

# --- wide striped domains in a coherent beam: Fourier orders of a thin screen
# (single pass; only orders with |n| < period/wavelength propagate in air, so
# the sum over all orders is the limit of a period much above the wavelength)
samples, period_um, half_angle_deg = 2000, 40.0, 5.0
pattern = np.empty((samples, 2, 2), dtype=complex)
edge = int(round(w1 * samples))
pattern[:edge], pattern[edge:] = domains[0], domains[1]
orders = np.fft.fft(pattern, axis=0) / samples
order_number = np.rint(np.fft.fftfreq(samples) * samples)
M_all = measured_mueller(orders, np.ones(samples))
assert np.allclose(M_all, M_mix, atol=1e-10)
M_direct = measured_mueller(orders[:1], [1])
assert abs(quality(M_direct) - 1) < 1e-10
max_order = int(np.floor(np.sin(np.radians(half_angle_deg)) * period_um
                         * 1000 / wavelength_nm))
accepted = orders[np.abs(order_number) <= max_order]
M_aperture = measured_mueller(accepted, np.ones(len(accepted)))

# --- neglected effects: film between air and substrate, boundary conditions
n_sub = 1.5


def film_transmission(index, energy_eV, d_nm):
    e = np.exp(1j * phase(index, energy_eV, d_nm))
    system = np.array([[-1, 1, 1, 0], [1, index, -index, 0],
                       [0, e, 1 / e, -1],
                       [0, index * e, -index / e, -n_sub]], dtype=complex)
    r, forward, backward, t = np.linalg.solve(
        system, np.array([1, 1, 0, 0], dtype=complex))
    if np.imag(index) == 0:
        assert np.isclose(abs(r)**2 + n_sub * abs(t)**2, 1, atol=1e-10)
    return t


def film_domains(d_nm, energy_eV=photon_eV, ne=n_e, no=n_o):
    return two_domains(film_transmission(ne, energy_eV, d_nm),
                       film_transmission(no, energy_eV, d_nm))


Q_film = quality(measured_mueller(film_domains(thickness_nm), [w1, w2]))
Q_film_half = quality(measured_mueller(film_domains(half_wave_nm), [w1, w2]))
k_e = 0.01
Q_absorb = quality(measured_mueller(
    film_domains(thickness_nm, ne=n_e + 1j * k_e), [w1, w2]))
low_birefringence = 0.25
delta_low = phase(low_birefringence, photon_eV, thickness_nm)
Q_low = quality(measured_mueller(
    two_domains(np.exp(1j * delta_low), 1.0 + 0j), [w1, w2]))

points = 101
offsets = (np.arange(points) + 0.5) / points * 2 - 1
band_half_eV, thickness_half_fraction = 0.01, 0.05
uniform = np.full(points, 1 / points)
Q_band = quality(measured_mueller(
    [film_domains(thickness_nm, photon_eV + band_half_eV * s)[0]
     for s in offsets], uniform))
Q_thick = quality(measured_mueller(
    [film_domains(thickness_nm * (1 + thickness_half_fraction * s))[0]
     for s in offsets], uniform))
assert Q_band < 1 and Q_thick < 1

# random error on the 15 normalised elements of a single-domain matrix
sigma = 0.005
noise = rng.normal(scale=sigma, size=(40000, 4, 4))
noise[:, 0, 0] = 0
Q_noisy = np.sum((M1 + noise)**2, axis=(1, 2)) / 4
noise_spread = np.std(Q_noisy)
# 40000 draws fix the spread to about 0.4 percent
assert np.isclose(noise_spread, np.sqrt(3) * sigma / 2, rtol=0.03)
fraction_above = np.mean(Q_noisy > 1)
assert fraction_above > 0.4

# --- printed numbers
print(f"Random J, largest |Q-1|, one process: {worst_single:.1e}")
print(f"Random pairs, largest relative formula error: {worst_mixture:.1e}")
print("diag(1,1,1,-1): Q =", f"{quality(unphysical):.4f},",
      "H eigenvalues", np.round(unphysical_eigs, 4))
print(f"Indices n_o, n_e (rough): {n_o}, {n_e}")
print(f"Photon energy: {photon_eV:.2f} eV")
print(f"Vacuum wavelength: {wavelength_nm:.2f} nm")
print(f"Film thickness: {thickness_nm:.1f} nm")
print(f"Area fractions w1, w2: {w1}, {w2}")
print(f"Photon energy: {photon_eV / hartree_eV:.6f} hartree")
print(f"Film thickness: {thickness_nm / bohr_nm:.2f} bohr")
print(f"Speed of light: {c_au:.4f} atomic units")
print(f"Retardance delta: {delta:.4f} rad")
print(f"cos(delta), sin(delta): {cd:.4f}, {sd:.4f}")
for name, matrix in (("M1", M1), ("M2", M2), ("M mixture", M_mix)):
    print(name, "rows:")
    for row in matrix:
        print("  ", " ".join(f"{v + 0.0:8.4f}" for v in row))
print(f"Tr(M^T M), domain 1: {np.sum(M1**2):.4f}")
print(f"Tr(M^T M), domain 2: {np.sum(M2**2):.4f}")
print(f"Tr(M^T M), mixture: {np.sum(M_mix**2):.4f}")
print(f"4 M00^2, mixture: {4 * M_mix[0, 0]**2:.4f}")
print(f"Deficit, mixture: {deficit(M_mix):.4f}")
print(f"Q, mixture: {Q_mix:.4f}")
print(f"H eigenvalues, mixture: {eigs[3]:.4f}, {eigs[2]:.4f}, 0, 0")
print(f"Quarter-wave thickness (single-pass Q lowest): {quarter_nm:.1f} nm")
print(f"Q at quarter-wave thickness: {min(Q_scan):.4f}")
print(f"Half-wave thickness: {half_wave_nm:.1f} nm"
      f" = {half_wave_nm * 10:.0f} angstrom")
print(f"Q at half-wave thickness: {Q_half:.4f}")
print(f"Direct beam only: M00 = {M_direct[0, 0]:.4f},"
      f" Q = {quality(M_direct):.4f}")
print(f"All Fourier orders of the thin screen: Q = {quality(M_all):.4f}")
print(f"Stripe period {period_um:.0f} um, half-angle {half_angle_deg:.0f}"
      f" deg: orders to {max_order}, Q = {quality(M_aperture):.4f}")
print(f"With reflections, substrate index {n_sub}: Q = {Q_film:.4f}")
print(f"Same at half-wave thickness: Q = {Q_film_half:.4f}")
print(f"Reflections and k_e = {k_e}: Q = {Q_absorb:.4f}")
print(f"Single pass, birefringence {low_birefringence}: Q = {Q_low:.4f}")
print(f"One domain, band +-{band_half_eV} eV: 1-Q = {1 - Q_band:.2e}")
print(f"One domain, thickness +-{100 * thickness_half_fraction:.0f}"
      f" percent: 1-Q = {1 - Q_thick:.2e}")
print(f"Element error {sigma}: spread of Q = {noise_spread:.4f}")
print(f"Share of noisy one-domain Q above 1: {fraction_above:.2f}")
print("no test failed")
```

It prints:

```
Random J, largest |Q-1|, one process: 1.1e-15
Random pairs, largest relative formula error: 1.0e-15
diag(1,1,1,-1): Q = 1.0000, H eigenvalues [-1.  1.  1.  1.]
Indices n_o, n_e (rough): 2.6, 2.9
Photon energy: 2.00 eV
Vacuum wavelength: 619.92 nm
Film thickness: 400.0 nm
Area fractions w1, w2: 0.7, 0.3
Photon energy: 0.073499 hartree
Film thickness: 7558.90 bohr
Speed of light: 137.0360 atomic units
Retardance delta: 1.2163 rad
cos(delta), sin(delta): 0.3472, 0.9378
M1 rows:
     1.0000   0.0000   0.0000   0.0000
     0.0000   1.0000   0.0000   0.0000
     0.0000   0.0000   0.3472   0.9378
     0.0000   0.0000  -0.9378   0.3472
M2 rows:
     1.0000   0.0000   0.0000   0.0000
     0.0000   1.0000  -0.0000  -0.0000
     0.0000   0.0000   0.3472  -0.9378
     0.0000   0.0000   0.9378   0.3472
M mixture rows:
     1.0000   0.0000   0.0000   0.0000
     0.0000   1.0000   0.0000   0.0000
     0.0000   0.0000   0.3472   0.3751
     0.0000   0.0000  -0.3751   0.3472
Tr(M^T M), domain 1: 4.0000
Tr(M^T M), domain 2: 4.0000
Tr(M^T M), mixture: 2.5225
4 M00^2, mixture: 4.0000
Deficit, mixture: 1.4775
Q, mixture: 0.6306
H eigenvalues, mixture: 1.5111, 0.4889, 0, 0
Quarter-wave thickness (single-pass Q lowest): 516.6 nm
Q at quarter-wave thickness: 0.5800
Half-wave thickness: 1033.2 nm = 10332 angstrom
Q at half-wave thickness: 1.0000
Direct beam only: M00 = 0.7258, Q = 1.0000
All Fourier orders of the thin screen: Q = 0.6306
Stripe period 40 um, half-angle 5 deg: orders to 5, Q = 0.6449
With reflections, substrate index 1.5: Q = 0.7117
Same at half-wave thickness: Q = 0.9981
Reflections and k_e = 0.01: Q = 0.7078
Single pass, birefringence 0.25: Q = 0.6975
One domain, band +-0.01 eV: 1-Q = 1.31e-04
One domain, thickness +-5 percent: 1-Q = 1.21e-02
Element error 0.005: spread of Q = 0.0043
Share of noisy one-domain Q above 1: 0.51
no test failed
```
